Knudsen rise and Gurzhi fall from a channel integral equation

**Result**

Electrons flow along x in a long two-dimensional channel, 0 < y < W. Collisions that destroy momentum have mean free path l_mr, and collisions between electrons, which conserve it, have mean free path l_ee. With

1/l = 1/l_mr + 1/l_ee,

the flow is described by a local mean free path Λ(y) that obeys

Λ(y) = ∫₀ᵂ K(|y−y'|) [1 + Λ(y')/l_ee] dy',   (1)

K(s) = (2/π) ∫₀^{π/2} dφ (cos²φ/sinφ) exp[−s/(l sinφ)].

If L_eff is the mean of Λ over the width, a channel of length L has the resistance

R = ħk_F L/(n e² W L_eff).   (2)

In this model, with a single rate for electron-electron collisions, R first rises (Knudsen) as l_ee falls from infinity if l_mr/W exceeds about 1.34. At small l_ee it falls (Gurzhi). In a channel with l_mr/W below that ratio the initial rise is absent.

**From the Boltzmann equation to the integral equation**

The Fermi surface is a circle, the field is weak, there is no magnetic field, and the walls scatter diffusely. Let φ be the angle between velocity and channel, and F = −eE the force along x. Write f = f₀ + (−∂f₀/∂ε)χ(y,φ). To first order in F,

v_F sinφ ∂_yχ − F v_F cosφ = C[χ].

For C take the simplest collision term with the right conservation laws. Momentum-destroying collisions relax χ to its angular average at the rate v_F/l_mr. Electron-electron collisions relax χ, at the rate v_F/l_ee, to the part made of 1, cosφ and sinφ, which carries density and momentum.

Set χ = F cosφ ℓ(y,φ). The equation and the walls are unchanged by φ → π−φ, so ℓ has this symmetry and χ is odd under it. The averages of χ and of χ sinφ therefore vanish. The cosφ part of χ is F cosφ Λ, with

Λ(y) = (1/π) ∫₀^{2π} cos²φ ℓ(y,φ) dφ.

Dividing by F v_F cosφ gives

sinφ ∂_yℓ + ℓ/l = 1 + Λ/l_ee.   (3)

The 1 is the push of the field. The term Λ/l_ee is momentum that collisions return to the stream. Electrons leave a diffuse wall without drift, so ℓ = 0 for velocities pointing away from a wall.

The current density is −e times the density of states m/(πħ²), times the angular average of v_F cosφ χ, which is v_F FΛ/2. Hence

j = e²E m v_F Λ/(2πħ²) = (n e²/ħk_F) E Λ,

because m v_F = ħk_F and n = k_F²/(2π). Integrating over the width and dividing the voltage EL by the current gives (2).

For 0 < φ < π, integrate (3) from the lower wall:

ℓ(y,φ) = ∫₀^y (dy'/sinφ) exp[−(y−y')/(l sinφ)] [1 + Λ(y')/l_ee].

Downward velocities give the same expression with sources at y' > y. Multiplying by cos²φ/π and integrating over angle yields (1). As a check, ∫K ds over the whole line is 2(2/π)l∫₀^{π/2}cos²φ dφ = l. In the bulk, then, Λ = l(1 + Λ/l_ee), so Λ = l_mr: without walls, momentum-conserving collisions do not affect the resistance.

**One cell, by hand**

Treat Λ as constant across the channel and average (1) over y:

Λ = A(1 + Λ/l_ee), so Λ = A/(1 − A/l_ee), with A(l) = (1/W)∬K dy dy'.

With λ = l sinφ and w = W/λ, the inner integral is

∬ e^{−|y−y'|/λ} dy dy' = 2∫₀ᵂ (W−s)e^{−s/λ} ds = 2λ²(w − 1 + e^{−w}).

Since λ²/sinφ = lλ,

A(l) = l (4/π) ∫₀^{π/2} cos²φ [1 − (λ/W)(1 − e^{−W/λ})] dφ.   (4)

For l much larger than W this becomes a logarithm. Write cos²φ/sinφ = 1/sinφ − sinφ in K. In the first part put 1/sinφ = cosh t, so that dφ/sinφ becomes dt in magnitude:

∫₀^∞ exp[−(s/l)cosh t] dt = K₀(s/l) ≈ ln(2l/s) − γ,

where K₀ is the modified Bessel function and γ = 0.577 is Euler's constant. The second part tends to ∫sinφ dφ = 1. Over the square of pairs (y,y'), the mean of ln(|y−y'|/W) is ∫₀¹2(1−u)ln u du = −3/2. Therefore

A ≈ (2W/π)[ln(2l/W) + 1/2 − γ].   (5)

Take W = 4 µm and l_mr = 33 µm. Without electron-electron collisions,

A = 2.546 × (ln 16.5 − 0.077) = 6.94 µm.

The full solution gives 7.10 µm. Now let l_ee = 171.46 µm. Then l = 27.67 µm, A = 2.546 × (ln 13.84 − 0.077) = 6.49 µm, and

Λ = 6.49/(1 − 6.49/171.46) = 6.75 µm.

The resistance has risen by 2.9 %; the full solution gives 2.1 %. Most of the difference comes from the logarithmic form (5), since one cell with the exact average (4) gives 2.15 %, against 2.13 % for the full solution. One cell already contains the Knudsen rise.

The reason is visible in the slope. With q = 1/l_ee,

dΛ/dq at q = 0 is dA/d(1/l) + A² ≈ −(2W/π)l_mr + A².

The first term is the loss of long flights, here −84 µm². The second is returned momentum, +48 µm². The loss grows linearly with l_mr and the return as the square of a logarithm, so in this approximation a long enough l_mr gives a rise.

One cell fails at the other end. For l ≪ W, (4) gives A ≈ l[1 − 4l/(3πW)]. With l_mr infinite, so that l = l_ee, Λ then saturates at 3πW/4. The fluid limit derived below grows without bound as W²/(3l). The missing ingredient is a velocity profile, which needs more cells. Two do not help: by mirror symmetry they carry equal values, and the answer is that of one cell.

**The general algorithm**

Divide the width into N cells of width h, with cell means u_i. Averaging (1) over cell i gives

u_i = Σ_j M_{|i−j|}(1 + u_j/l_ee), M_m = (2/(πh)) ∫₀^{π/2} (cos²φ/sinφ) I_m dφ.

With a = h/λ, the one-cell calculation gives

I₀ = 2λ²(a − 1 + e^{−a}).

For cells m ≥ 1 apart the two integrals factorize:

I_m = [λ(e^a − 1)][λe^{−ma}(1 − e^{−a})] = λ²e^{−(m−1)a}(1 − e^{−a})².

K diverges logarithmically at s = 0, but here its integral over each pair of cells is taken analytically in y, so no special treatment is needed. The procedure is:

1. Choose l_ee, form l, and compute M₀ … M_{N−1} by Gauss quadrature in t, where φ = (π/2)t². This substitution crowds points at grazing angles.
2. Form the source b_i = Σ_j M_{|i−j|}.
3. Solve Σ_j(δ_ij − M_{|i−j|}/l_ee)u_j = b_i. The matrix is symmetric and constant along diagonals, so Levinson recursion needs about N² operations.
4. Average u_i to get L_eff, and use (2).

The cells must be narrow compared with l. In the example below, at l_ee = 0.43 µm, 200, 400 and 800 cells give 11.2281, 11.2313 and 11.2321 µm. Successive changes shrink by 3.95, close to the factor 4 of an error proportional to h².

An independent test solves (3) on discrete angles, as a sum of exponentials in y, without the kernel K. For l_mr/W of 0.5, 3 and 10 and l_ee/W from 0.1 to 20, the two values of L_eff differ by at most 3 × 10⁻⁵ of their size.

**When the Knudsen rise exists**

The initial slope can be found without the one-cell assumption. Let ⟨…⟩ denote the average over y together with (1/π)∫cos²φ dφ, so that L_eff = ⟨ℓ⟩. Expand ℓ = ℓ₀ + qℓ₁. Since 1/l = 1/l_mr + q, the first order of (3) is

sinφ ∂_yℓ₁ + ℓ₁/l_mr = Λ₀ − ℓ₀.

The reversed function ℓ₀(y,−φ) obeys

−sinφ ∂_yℓ₀(−φ) + ℓ₀(−φ)/l_mr = 1.

Multiply this by ℓ₁, average, and integrate by parts. The boundary term vanishes, because at a wall either ℓ₁(φ) or ℓ₀(−φ) belongs to an electron leaving it. What remains is

⟨ℓ₁⟩ = ⟨ℓ₀(−φ)(Λ₀ − ℓ₀)⟩,

dL_eff/dq = ⟨Λ₀²⟩ − ⟨ℓ₀(φ)ℓ₀(−φ)⟩.   (6)

The first term is returned momentum. The second is large for electrons with a long free path both behind and ahead of them, which are those moving nearly along the channel. For l_mr/W between 0.1 and 50 the slope was found to change sign once, at l_mr/W = 1.340. Above this value L_eff initially falls and R rises. At l_mr/W = 0.5, R fell throughout a scan from l_ee = 100W down to 0.05W.

**The fluid limit**

For l ≪ W the source S = 1 + Λ/l_ee varies slowly, and away from the walls (1) becomes Λ = lS + (S''/2)∫s²K ds. The second moment is

∫s²K ds = (8l³/π)∫₀^{π/2}cos²φ sin²φ dφ = l³/2.

Thus Λ = l + lΛ/l_ee + l³Λ''/(4l_ee). Divide by l, use 1/l − 1/l_ee = 1/l_mr, and set l/l_ee ≈ 1 for l ≪ l_mr:

Λ/l_mr = 1 + (l/4)Λ''.   (7)

This is viscous flow with friction. Its boundary condition comes from a layer of thickness about l at the wall. There Λ/l_ee is much larger than 1, and momentum loss is negligible. In units of l, the layer obeys Λ(y) = ∫₀^∞K(|y−y'|)Λ(y')dy', with a solution that tends to a multiple of y + ζ far from the wall.

To find ζ, transform the kernel. With r = √(1+p²),

K̂(p) = (4/π)∫₀^{π/2} cos²φ/(1+p²sin²φ) dφ = 2(r−1)/p² = 2/(r+1).

This follows from cos²φ/(1+p²sin²φ) = [(1+p²)/(1+p²sin²φ) − 1]/p² and ∫₀^{π/2}dφ/(1+p²sin²φ) = π/(2r). Hence 1 − K̂ = p²/(1+r)².

Let F₊(p) = ∫₀^∞Λe^{ipy}dy, and let F₋ be the transform of the right-hand side of the layer equation continued to y < 0. Then (1−K̂)F₊ = −F₋. Define G = (1−K̂)(1+p²)/p² = r²/(1+r)², which tends to 1 at large p and has G(0) = 1/4. Split it as G = G₊G₋, with

ln G₊(p) = (1/2πi)∫ ln G(t)/(t−p) dt, Im p > 0.

The equation can be arranged as

p²G₊F₊/(p+i) = −(p−i)F₋/G₋.

The left side is analytic in the upper half-plane and the right side in the lower one, and they agree on a common strip 0 < Im p < 1. Both are bounded at large p, since Λ is finite at the wall, so both equal a constant. Thus F₊ ∝ (p+i)/(p²G₊).

The form y + ζ has the transform −(1 − iζp)/p² at small p. Comparing terms linear in p gives ζ = 1 − i(ln G₊)'(0). Subtracting the constant ln G(0), which contributes nothing to the derivative, leaves

ζ = 1 − (1/π)∫₀^∞ (2/t²) ln[2r_t/(1+r_t)] dt, r_t = √(1+t²).

Put t = tanθ. Then dt/t² = dθ/sin²θ, and the logarithm with its factor 2 is −4 ln cos(θ/2). Integration by parts has no boundary term and gives

∫₀^{π/2} cotθ · 2tan(θ/2) dθ = ∫₀^{π/2} 2cosθ/(1+cosθ) dθ = π − 2.

So ζ = 2/π = 0.6366. The solution of (1) with l_mr infinite, extrapolated to small l/W, gives 0.6370.

The wall condition is Λ = ζl ∂Λ/∂y at y = 0, and its mirror image at y = W. If l_mr is infinite, (7) gives Λ = (2/l)y(W−y) + constant. The wall slope is 2W/l, so the constant is 2ζW and

L_eff ≈ W²/(3l) + 4W/π.

For finite l_mr put D² = l l_mr/4 and Λ = l_mr{1 − B cosh[(y−W/2)/D]}. The wall condition reads 1 − B cosh(W/2D) = B(ζl/D)sinh(W/2D). Solving for B and averaging,

L_eff = l_mr[1 − (2D/W)T/(1 + ζlT/D)], T = tanh(W/2D).   (8)

At l_ee = 0.05W and l_mr = 20W this lies 0.23 % below the solution of (1).

**A GaAs wire**

Take a density of 2.5×10¹¹ cm⁻², a mobility of 4×10⁶ cm²/Vs, an effective mass m of 0.067 free-electron masses, W = 4 µm and L = 120 µm. These are rough typical values for a high-mobility GaAs two-dimensional electron gas. They give E_F = 8.93 meV, l_mr = 33.0 µm and l_mr/W = 8.25, above the critical ratio. The prefactor ħk_F/(n e²) is 206 Ω µm, so with L_eff = 7.096 µm at zero temperature

R = 206 × (120/4)/7.096 ≈ 871 Ω.

The electron temperature T is varied at fixed l_mr, as if a current heated the electrons while the lattice stayed cold. A collision needs a partner and final states within about kT of the Fermi energy, which suggests a rate (E_F/ħ)(kT/E_F)² and

l_ee = v_F ħE_F/(kT)².

This omits a logarithm and a reliable prefactor. If the true l_ee is half or twice the estimate, the peak moves from 5.0 K to 3.5 K or 7.0 K, at unchanged height.

R rises by 14 % to 996 Ω at l_ee = 7.0 µm, or 1.7W, and then falls by 45 % to 550 Ω at 20 K. This last value depends strongly on the estimate of l_ee. The Giuliani–Quinn rate, which includes the logarithm, makes l_ee about 1.7 times longer at 20 K and gives about 670 Ω, a fall of a third. Between zero temperature and the peak, electrons within 15° of the axis lower their share of L_eff from 4.62 to 2.92 µm, while all others raise theirs from 2.47 to 3.28 µm. The rise is thus a loss of long flights that returned momentum does not yet make up. At 20 K, (8) gives 554 Ω, within 1 % of the full solution. The ratio of central to mean flow grows from 1.06 to 1.33, still below the 1.5 of a parabola without slip.

**What real wires change**

The single relaxation rate is a strong assumption. In a degenerate two-dimensional gas, odd angular harmonics relax more slowly than even ones. In the extreme case where electron-electron collisions do not relax the harmonics 3, 5 and 7 at all, R drops from 873 to 592 Ω at 10 K and from 550 to 408 Ω at 20 K. In that limit this wire shows no Knudsen rise at all: R falls steadily from its zero-temperature value. The rise therefore depends on how fast the odd harmonics relax, and the threshold of 1.34 belongs to the single-rate model.

Walls that reflect half the electrons specularly lower the zero-temperature value to 487 Ω. The rise survives, to a maximum of 546 Ω, followed by a fall to 420 Ω at 20 K.

Phonons matter if the lattice warms too. For deformation-potential scattering the golden rule, with phonon number kT/(ħω), gives the rate

mΞ²kT/(ħ³ρc²d).

With rough values Ξ = 8 eV, density ρ = 5300 kg/m³, sound speed c = 5200 m/s and layer thickness d = 10 nm, the phonon path at 20 K is 13 µm. Then R is 1105 Ω at 10 K and 1052 Ω at 20 K, both above the zero-temperature value, and most of the Gurzhi fall is gone. On a cold lattice only emission remains. Taking phonons of wavenumber 2k_F multiplies the rate by ħc(2k_F)/(2kT) = 0.25 and gives 676 Ω at 20 K, so the fall survives in this estimate. Both phonon estimates are crude. Without screening, the scattering in a hard-walled well of width d is stronger at 10 and 20 K, by factors of about 1.2 and 1.4 on a warm lattice, and the remaining Gurzhi fall then disappears: R climbs to about 1260 Ω at 20 K. Static screening by the electron gas, with the same Ξ, instead lowers the rate to about half the estimate and leaves R near 820 Ω at 20 K on a warm lattice. Whether the fall survives a warm lattice is therefore not settled by these estimates. Piezoelectric scattering is left out and would add to R.

A ballistic contact resistance of about 81 Ω is also omitted. The wire has about 160 transverse modes, which supports a classical treatment across the width. At 20 K, kT/E_F is 0.19, so the sharp Fermi surface and the estimate of l_ee are least secure there. The complete temperature table is in the numerical output.

Computed results

```
largest gap integral eq. / discrete angles: 3.0e-05
critical l_mr/W for a Knudsen rise: 1.340
slip coefficient, solver: 0.6370; 2/pi: 0.6366
hydro formula error, l_ee=0.05W, l_mr=20W: -0.23 %
density 2.50e+11 cm^-2, mobility 4.0e+06 cm2/Vs
width 4.0 um, length 120 um, mass 0.067 m_e
k_F 0.1253 1/nm, v_F 2.166e+05 m/s
E_F 8.93 meV, l_mr 33.00 um, l_mr/W 8.25
T(K)  l_ee(um)  L_eff(um)  R(ohm)  centre/mean of Lam
   0       inf     7.096     870.7    1.064
   1    171.46     6.948     889.3    1.068
   2     42.86     6.651     929.0    1.077
   3     19.05     6.396     966.0    1.089
   4     10.72     6.246     989.2    1.104
   5      6.86     6.202     996.3    1.120
   7      3.50     6.369     970.1    1.154
  10      1.71     7.078     872.9    1.205
  15      0.76     8.971     688.8    1.279
  20      0.43    11.232     550.1    1.328
peak: l_ee 6.96 um, l_ee/W 1.74, T 4.96 K
peak: L_eff 6.202 um, R 996.3 ohm
Knudsen rise from 0 K: 14.4 %
Gurzhi fall, peak to 20 K: 44.8 %
peak T if l_ee is half / twice the estimate: 3.51 / 7.02 K
L_eff from within 15 deg of axis, 0 K: 4.624 um
  same at peak: 2.923 um
L_eff from other angles, 0 K: 2.472 um, peak: 3.279 um
hydro formula with slip, 20 K: 554.4 ohm
L_eff at 20 K, 200/400/800 cells: 11.22810 11.23131 11.23212 um
ratio of successive changes: 3.95
half-specular walls: R(0) 487.2, max 546.3, R(20 K) 419.8 ohm
odd m=3,5,7 unrelaxed by l_ee: R(10 K) 591.6, R(20 K) 407.7 ohm
phonon inputs: 8 eV, 5300 kg/m3, 5200 m/s, 10 nm
phonon path, lattice at 10 / 20 K: 26.3 / 13.1 um
R with that lattice, 10 / 20 K: 1104.7 / 1051.8 ohm
cold lattice, 20 K electrons: rate factor 0.249, R 675.8 ohm
ballistic contact resistance: 80.9 ohm
transverse modes k_F W/pi: 160
kT/E_F at peak: 0.048, at 20 K: 0.193
```
